# Miller-Abrahams Hopping near Equilibrium as a Symmetric Resistor Network: verification in Python

```python
"""Result under test: Miller-Abrahams hopping with factorized mean occupations,
linearized about equilibrium, is a symmetric resistor network with bond conductance G = e^2 Gamma0 / kT, where
Gamma0 = nu0 exp(-2r/a - (|xi|+|xj|+|xi-xj|)/2) / ((1+e^-|xi|)(1+e^-|xj|)).
xi = (Ei-mu)/kT; Ei site energy; mu chemical potential; r site distance;
a localization length; nu0 attempt frequency; Gamma0 equilibrium flow one way.
Energies are in meV, lengths in nm, flows in units of nu0 unless printed otherwise."""
import numpy as np
from scipy import constants as const
from scipy.optimize import root
from scipy.special import expit

KB = const.k / const.e * 1e3            # meV/K
LOC = 1.0                               # localization length, nm
NU0 = 1e12                              # attempt frequency, 1/s
EPS_R = 12.0                            # rough dielectric constant of silicon
LENGTH = 20.0                           # contact distance, nm
TO_SIEMENS = const.e * NU0 * 1e3        # (flow/nu0 per meV) -> S
pos = np.array([[3.5, 0], [8, 2], [12, -1], [16.5, 0], [6, -3.5], [12.5, 4]])
energy = np.array([-20.0, 30.0, -25.0, 20.0, 35.0, -15.0])
nsite = len(energy)
dist = np.linalg.norm(pos[:, None] - pos[None, :], axis=2)
np.fill_diagonal(dist, np.inf)          # no hop from a site to itself
gam_left = np.exp(-2 * pos[:, 0] / LOC)
gam_right = np.exp(-2 * (LENGTH - pos[:, 0]) / LOC)


def hop_rate(delta, r, kt):
    return np.exp(-2 * r / LOC) * np.exp(-np.maximum(delta, 0) / kt)


def flow(ei, ej, mui, muj, r, kt):
    """Mean flow i -> j from its definition f_i (1-f_j) W_ij."""
    return expit((mui - ei) / kt) * expit((ej - muj) / kt) * hop_rate(ej - ei, r, kt)


def half_sum(ei, ej, mu=0.0):
    return (abs(ei - mu) + abs(ej - mu) + abs(ei - ej)) / 2


def bond_formula(ei, ej, mu, r, kt):
    denom = (1 + np.exp(-abs(ei - mu) / kt)) * (1 + np.exp(-abs(ej - mu) / kt))
    return np.exp(-2 * r / LOC - half_sum(ei, ej, mu) / kt) / denom


# ---- single bond: definition against derived formula, random cases ----
rng = np.random.default_rng(4)
for _ in range(300):
    ei, ej, mu = rng.uniform(-60, 60, 3)
    r, kt = rng.uniform(2, 8), rng.uniform(5, 30)
    forward = flow(ei, ej, mu, mu, r, kt)
    assert np.isclose(forward, flow(ej, ei, mu, mu, r, kt), rtol=1e-11)
    assert np.isclose(forward, bond_formula(ei, ej, mu, r, kt), rtol=1e-11)
    ratio = forward / np.exp(-2 * r / LOC - half_sum(ei, ej, mu) / kt)
    assert 0.25 - 1e-12 <= ratio <= 1 + 1e-12
    same_side = (ei - mu) * (ej - mu) > 0
    simple = max(abs(ei - mu), abs(ej - mu)) if same_side else abs(ei - ej)
    assert np.isclose(half_sum(ei, ej, mu), simple)
    # exact flow ratio far from equilibrium
    m1, m2 = mu + rng.uniform(-20, 20, 2)
    assert np.isclose(flow(ei, ej, m1, m2, r, kt) / flow(ej, ei, m2, m1, r, kt),
                      np.exp((m1 - m2) / kt), rtol=1e-10)
    # numerical gradient of the net flow in (Ei, Ej, mui, muj)
    start, step = np.array([ei, ej, mu, mu]), 1e-3 * kt

    def net(v):
        return flow(v[0], v[1], v[2], v[3], r, kt) - flow(v[1], v[0], v[3], v[2], r, kt)
    grad = np.array([(net(start + step * u) - net(start - step * u)) / (2 * step)
                     for u in np.eye(4)]) * kt / bond_formula(ei, ej, mu, r, kt)
    assert np.allclose(grad, [0, 0, 1, -1], atol=1e-5)
    # one-phonon rates with Bose factors
    gap = abs(ei - ej) / kt
    bose = 1 / np.expm1(gap)
    up = bose if ej > ei else bose + 1
    down = bose + 1 if ej > ei else bose
    tun = np.exp(-2 * r / LOC)
    fi, fj = expit((mu - ei) / kt), expit((mu - ej) / kt)
    gi, gj = expit((ei - mu) / kt), expit((ej - mu) / kt)
    assert np.isclose(fi * gj * up * tun, fj * gi * down * tun, rtol=1e-9)
    assert np.isclose(fi * gj * up * tun, forward / (1 - np.exp(-gap)), rtol=1e-9)

# equal energies tilted by a small field: the kink of the rate does no harm
kt = KB * 100
for tilt in (1e-4, -1e-4):
    netflow = (flow(20 + tilt, 20, tilt, 0, 5, kt) - flow(20, 20 + tilt, 0, tilt, 5, kt))
    assert np.isclose(netflow * kt / tilt, bond_formula(20, 20, 0, 5, kt), rtol=1e-4)

# low-temperature activation energy from the definition
for pair in ((-20, 30), (20, 50), (-25, -15), (0, 30)):
    errors = []
    for temp in (32, 8, 2):
        kt = KB * temp
        act = -kt * np.log(flow(pair[0], pair[1], 0, 0, 0, kt))
        errors.append(abs(act - half_sum(*pair)))
        assert errors[-1] <= kt * np.log(4) + 1e-9
    assert errors[-1] < 0.13

# controls: other rate rules
kt = KB * 2
fe = expit(20 / kt) * expit(30 / kt)    # site i full, site j empty
act_sym = -kt * np.log(fe * np.exp(-50 / (2 * kt)))
assert abs(act_sym - 25) < 0.01 and abs(half_sum(-20, 30) - 50) < 1e-12
kt = KB * 100
broken = (expit(20 / kt) * expit(30 / kt) * np.exp(-50 / (2 * kt))
          / (expit(-30 / kt) * expit(-20 / kt)))
assert broken > 2


# ---- whole network between two contacts ----
def network(en, kt):
    """Electron flow per meV of bias, and site potentials (left 1, right 0)."""
    g = bond_formula(en[:, None], en[None, :], 0.0, dist, kt)
    thermal = expit(en / kt) * expit(-en / kt)
    gl, gr = gam_left * thermal, gam_right * thermal
    volt = np.linalg.solve(np.diag(g.sum(1) + gl + gr) - g, gl)
    return np.sum(gl * (1 - volt)) / kt, volt


def mean_field(bias, en, kt, field=True):
    """Left-contact electron flow from the nonlinear factorized rate equations."""
    shift = bias * (0.5 - pos[:, 0] / LENGTH)
    e = en + shift if field else en
    thermal = expit(en / kt) * expit(-en / kt)
    eq = flow(en[:, None], en[None, :], 0.0, 0.0, dist, kt)
    scale = eq.sum(1) + (gam_left + gam_right) * thermal

    def lead(gam, mu_lead, occ):
        return gam * (expit((mu_lead - e) / kt) - occ)

    def residual(u):
        m = u * kt
        fl = flow(e[:, None], e[None, :], m[:, None], m[None, :], dist, kt)
        occ = expit((m - e) / kt)
        gain = lead(gam_left, bias / 2, occ) + lead(gam_right, -bias / 2, occ)
        return (gain - fl.sum(1) + fl.sum(0)) / scale
    u = shift / kt
    for _ in range(3):
        u = root(residual, u, tol=1e-13).x
    assert np.max(abs(residual(u))) < 1e-10
    return np.sum(lead(gam_left, bias / 2, expit((u * kt - e) / kt)))


occupations = np.array([[(s >> i) & 1 for i in range(nsite)] for s in range(2**nsite)])
coulomb = const.e / (4 * np.pi * const.epsilon_0 * EPS_R * 1e-9) * 1e3 / dist
filled = (energy < 0).astype(int)       # zero-temperature occupation


def config_energy(en, interact):
    dev = occupations - filled
    pair = 0.5 * np.einsum('si,ij,sj->s', dev, coulomb, dev)
    return occupations @ en + (pair if interact else 0.0)


def master(bias, en, kt, field=True, interact=False):
    """Left-contact electron flow from the many-electron master equation."""
    e = en + bias * (0.5 - pos[:, 0] / LENGTH) if field else en
    tot = config_energy(e, interact)
    size = len(tot)
    rate, left, right = (np.zeros((size, size)) for _ in range(3))
    for s in range(size):
        for i in range(nsite):
            t = s ^ (1 << i)
            full = occupations[s, i]
            level = tot[s] - tot[t] if full else tot[t] - tot[s]
            sign = -1 if full else 1
            wl = gam_left[i] * expit(sign * (bias / 2 - level) / kt)
            wr = gam_right[i] * expit(sign * (-bias / 2 - level) / kt)
            rate[s, t] += wl + wr
            left[s, t], right[s, t] = sign * wl, sign * wr
            if full:
                for j in range(nsite):
                    if not occupations[s, j]:
                        w = t ^ (1 << j)
                        rate[s, w] += hop_rate(tot[w] - tot[s], dist[i, j], kt)
    # stationary state by subtraction-free elimination
    for n in range(size - 1, 0, -1):
        rate[:n, n] /= rate[n, :n].sum()
        rate[:n, :n] += np.outer(rate[:n, n], rate[n, :n])
    prob = np.zeros(size)
    prob[0] = 1.0
    for n in range(1, size):
        prob[n] = prob[:n] @ rate[:n, n]
    prob /= prob.sum()
    jl, jr = np.sum(prob @ left), np.sum(prob @ right)
    assert abs(jl + jr) < 1e-6 * abs(jl)
    return jl


def slope(solver, bias, *args, **kw):
    return (solver(bias, *args, **kw) - solver(-bias, *args, **kw)) / (2 * bias)


SMALL = 0.1                             # small bias, meV
kt = KB * 100
g_net, volt = network(energy, kt)
g_mf = slope(mean_field, SMALL, energy, kt)
g_mf_nofield = slope(mean_field, SMALL, energy, kt, field=False)
assert np.isclose(g_mf, g_net, rtol=5e-4)
assert np.isclose(g_mf_nofield, g_net, rtol=5e-4)
# equal energies: the many-electron averages close, so the network must be exact
flat = np.full(nsite, 20.0)
g_flat = slope(master, SMALL, flat, kt, field=False)
assert np.isclose(g_flat, network(flat, kt)[0], rtol=5e-4)
# the assumed filling is the ground state also with Coulomb interaction
tot = config_energy(energy, True)
ref = int(np.sum(filled * 2**np.arange(nsite)))
lowest_exc = np.min(np.delete(tot, ref) - tot[ref])
assert lowest_exc > 0

print(f"Inputs: a = {LOC} nm, nu0 = {NU0:.0e} 1/s, eps_r = {EPS_R}, L = {LENGTH} nm, mu = 0")
for i in range(nsite):
    print(f"Site {i+1}: x = {pos[i,0]} nm, y = {pos[i,1]} nm, E = {energy[i]} meV, "
          f"potential/bias = {volt[i]:.4f}")
print(f"kT at 100 K = {kt:.4f} meV; at 300 K = {KB*300:.3f} meV")
print(f"Prefactor e^2 nu0/kT at 100 K = {TO_SIEMENS/kt:.4e} S")
for i, j in ((0, 1), (2, 5)):
    r, ei, ej = dist[i, j], energy[i], energy[j]
    print(f"Bond {i+1}-{j+1}: r = {r:.3f} nm, 2r/a = {2*r/LOC:.3f}, "
          f"half-sum = {half_sum(ei, ej):.1f} meV")
    for temp in (30, 100, 300):
        k = KB * temp
        g0 = flow(ei, ej, 0, 0, r, k)
        lead_term = np.exp(-2 * r / LOC - half_sum(ei, ej) / k)
        print(f"  T = {temp} K: thermal exponent = {half_sum(ei, ej)/k:.3f}, "
              f"G = {g0/k*TO_SIEMENS:.3e} S, G/(exponential form) = {g0/lead_term:.4f}")
    spin = flow(ei - kt*np.log(2), ej - kt*np.log(2), 0, 0, r, kt) / flow(ei, ej, 0, 0, r, kt)
    print(f"  100 K: spin degeneracy multiplies G by {spin:.3f}, "
          f"Bose factor by {1/(1-np.exp(-abs(ei-ej)/kt)):.3f}")
print(f"Control, half-gap rates both ways, levels -20 and 30 meV: activation = {act_sym:.2f} meV")
print(f"Control, broken detailed balance: forward/backward equilibrium flow = {broken:.2f}")
print(f"Network conductance at 100 K = {g_net*TO_SIEMENS:.4e} S "
      f"(resistance {1/(g_net*TO_SIEMENS):.4e} ohm)")
print(f"Nonlinear rate equations, bias {SMALL} mV: conductance = {g_mf*TO_SIEMENS:.4e} S")
print(f"Same, site energies not tilted: conductance = {g_mf_nofield*TO_SIEMENS:.4e} S")
print(f"Equal energies 20 meV: master equation/network = {g_flat/network(flat, kt)[0]:.6f}")
print("Neglected effects:")
for temp in (100, 300):
    k = KB * temp
    base = network(energy, k)[0]
    corr = slope(master, SMALL, energy, k) / base
    inter = slope(master, SMALL, energy, k, interact=True) / base
    print(f"  {temp} K: network G = {base*TO_SIEMENS:.3e} S; many-electron/network = {corr:.4f}; "
          f"with Coulomb/network = {inter:.3f}")
print(f"  Coulomb energy of sites 1-2 = {coulomb[0,1]:.2f} meV = {coulomb[0,1]/kt:.2f} kT at 100 K")
print(f"  Lowest excitation with Coulomb interaction = {lowest_exc:.2f} meV")
print(f"  Field where e F r = kT (bond 1-2, 100 K) = {kt/dist[0,1]/100:.4f} MV/cm")
for field in (0.001, 0.01):
    bias = field * 100 * LENGTH
    print(f"  Field {field} MV/cm (bias {bias:.0f} mV): chord conductance averaged over both bias directions/network = "
          f"{slope(mean_field, bias, energy, kt)/g_net:.4f}")
gap_max = energy.max() - energy.min()
print(f"  Largest level difference = {gap_max:.0f} meV; rough top phonon energy = {60} meV")
SIGMA0, EDGE = 100.0, 600.0             # rough band prefactor S/cm, band distance meV
print(f"  Rough band path: prefactor {SIGMA0:.0f} S/cm, activation {EDGE:.0f} meV")
for temp in (100, 300):
    k = KB * temp
    sig = flow(energy[0], energy[1], 0, 0, dist[0, 1], k) / k * TO_SIEMENS / (dist[0, 1]*1e-7)
    band = SIGMA0 * np.exp(-EDGE / k)
    print(f"  {temp} K: hopping scale G/r (bond 1-2) = {sig:.2e} S/cm, band/hopping = {band/sig:.1e}")
print("success")
```

Running it gives:

```
Inputs: a = 1.0 nm, nu0 = 1e+12 1/s, eps_r = 12.0, L = 20.0 nm, mu = 0
Site 1: x = 3.5 nm, y = 0.0 nm, E = -20.0 meV, potential/bias = 0.9987
Site 2: x = 8.0 nm, y = 2.0 nm, E = 30.0 meV, potential/bias = 0.5434
Site 3: x = 12.0 nm, y = -1.0 nm, E = -25.0 meV, potential/bias = 0.1638
Site 4: x = 16.5 nm, y = 0.0 nm, E = 20.0 meV, potential/bias = 0.0014
Site 5: x = 6.0 nm, y = -3.5 nm, E = 35.0 meV, potential/bias = 0.8765
Site 6: x = 12.5 nm, y = 4.0 nm, E = -15.0 meV, potential/bias = 0.1879
kT at 100 K = 8.6173 meV; at 300 K = 25.852 meV
Prefactor e^2 nu0/kT at 100 K = 1.8592e-05 S
Bond 1-2: r = 4.924 nm, 2r/a = 9.849, half-sum = 50.0 meV
  T = 30 K: thermal exponent = 19.341, G = 1.303e-17 S, G/(exponential form) = 0.9996
  T = 100 K: thermal exponent = 5.802, G = 2.620e-12 S, G/(exponential form) = 0.8834
  T = 300 K: thermal exponent = 1.934, G = 2.465e-11 S, G/(exponential form) = 0.5210
  100 K: spin degeneracy multiplies G by 1.016, Bose factor by 1.003
Bond 3-6: r = 5.025 nm, 2r/a = 10.050, half-sum = 25.0 meV
  T = 30 K: thermal exponent = 9.670, G = 1.684e-13 S, G/(exponential form) = 0.9969
  T = 100 K: thermal exponent = 2.901, G = 3.559e-11 S, G/(exponential form) = 0.8064
  T = 300 K: thermal exponent = 0.967, G = 4.727e-11 S, G/(exponential form) = 0.4645
  100 K: spin degeneracy multiplies G by 0.555, Bose factor by 1.456
Control, half-gap rates both ways, levels -20 and 30 meV: activation = 25.00 meV
Control, broken detailed balance: forward/backward equilibrium flow = 18.19
Network conductance at 100 K = 2.1171e-12 S (resistance 4.7234e+11 ohm)
Nonlinear rate equations, bias 0.1 mV: conductance = 2.1171e-12 S
Same, site energies not tilted: conductance = 2.1171e-12 S
Equal energies 20 meV: master equation/network = 1.000003
Neglected effects:
  100 K: network G = 2.117e-12 S; many-electron/network = 0.4492; with Coulomb/network = 15.247
  300 K: network G = 1.407e-11 S; many-electron/network = 0.9039; with Coulomb/network = 2.318
  Coulomb energy of sites 1-2 = 24.37 meV = 2.83 kT at 100 K
  Lowest excitation with Coulomb interaction = 13.79 meV
  Field where e F r = kT (bond 1-2, 100 K) = 0.0175 MV/cm
  Field 0.001 MV/cm (bias 2 mV): chord conductance averaged over both bias directions/network = 1.0005
  Field 0.01 MV/cm (bias 20 mV): chord conductance averaged over both bias directions/network = 1.0477
  Largest level difference = 60 meV; rough top phonon energy = 60 meV
  Rough band path: prefactor 100 S/cm, activation 600 meV
  100 K: hopping scale G/r (bond 1-2) = 5.32e-06 S/cm, band/hopping = 1.1e-23
  300 K: hopping scale G/r (bond 1-2) = 5.01e-05 S/cm, band/hopping = 1.7e-04
success
```
